# Why the static dielectric constant governs shallow donors in 3C-SiC

Put the wrong dielectric constant into the hydrogen-like formula for a donor in 3C-SiC and the binding energy changes by more than a factor of two. The crystal is polar and offers two candidates: the static constant $\epsilon_0\approx 9.7$, which includes the displacement of the ions, and the high-frequency constant $\epsilon_\infty\approx 6.5$, which contains the electronic response alone. The binding scales as $1/\epsilon^2$, so the choice is between 0.049 eV and 0.109 eV.

A quick argument favours $\epsilon_0$: the binding, about 50 meV, lies below the longitudinal optical (LO) phonon energy of 120 meV, so the lattice can follow the electron. But the ratio is about 0.4, which is not very small, and one might fear an error of that order. Within the continuum model used below, the error due to the lattice's finite speed is only near 5 percent. To see why, the lattice's response to the ion must be separated from its response to the electron.

## The lattice response

The algebra uses atomic units ($\hbar=e=m_e=1$). One polar mode with transverse frequency $\omega_T$ gives

$$\epsilon(\nu)=\epsilon_\infty+\frac{\epsilon_0-\epsilon_\infty}{1-\nu^2/\omega_T^2}
=\epsilon_\infty\,\frac{\omega^2-\nu^2}{\omega_T^2-\nu^2},\qquad \omega^2=\omega_T^2\,\frac{\epsilon_0}{\epsilon_\infty}.$$

The zero at $\nu=\omega$ is the LO frequency. Since $(\omega^2-\omega_T^2)/\omega^2=1-\epsilon_\infty/\epsilon_0$, the inverse is

$$\frac1{\epsilon(\nu)}=\frac1{\epsilon_\infty}\left[1-\frac{\omega^2-\omega_T^2}{\omega^2-\nu^2}\right]=\frac1{\epsilon_\infty}-\frac{\Delta}{1-\nu^2/\omega^2},\qquad \Delta=\frac1{\epsilon_\infty}-\frac1{\epsilon_0}.$$

The lattice therefore contributes $\Delta=0.0508$ to static screening. At the hydrogenic 1s–2p energy, $\tfrac34\times0.0489=0.0367$ eV, $\epsilon=10.2$; at the binding energy it is 10.8. Both are near 9.7, and both lie above it, on the side away from $\epsilon_\infty$. This supports $\epsilon_0$ but does not settle the matter, because a stationary ground state is not a charge oscillating at one frequency.

## First contribution: the lattice around the ion

Take a fixed donor ion at the origin, one electron of isotropic mass $m$ in one conduction valley, and linear coupling to LO phonons of a single frequency $\omega$ in a continuum. Ion and electron have opposite charges and so couple with opposite signs:

$$H=\frac{p^2}{2m}-\frac1{\epsilon_\infty r}+\sum_q\omega a_q^\dagger a_q+\sum_q V_q\left[(e^{i\mathbf q\cdot\mathbf r}-1)a_q+\text{h.c.}\right],$$

with $V_q$ real and $V_{-q}=V_q$.

The strength $V_q$ follows from electrostatics. Hold the electron still at $\mathbf r$. Completing the square for each oscillator lowers the energy by $V_q^2|e^{i\mathbf q\cdot\mathbf r}-1|^2/\omega=V_q^2(2-2\cos\mathbf q\cdot\mathbf r)/\omega$. The part that depends on distance must change $-1/(\epsilon_\infty r)$ into $-1/(\epsilon_0r)$:

$$\sum_q\frac{2V_q^2}{\omega}\cos\mathbf q\cdot\mathbf r=\frac{\Delta}{r}.$$

In a volume $\Omega$, $\sum_q\to\Omega\int d^3q/(2\pi)^3$, and $1/r$ has the Fourier transform $4\pi/q^2$. Hence $V_q^2=2\pi\omega\Delta/(\Omega q^2)$.

Now let the electron move. Shift every oscillator by the displacement that the ion alone would cause, $a_q=b_q+V_q/\omega$. The two parts of $H$ that contain phonons become, for each $q$,

$$\omega a_q^\dagger a_q=\omega b_q^\dagger b_q+V_q(b_q+b_q^\dagger)+\frac{V_q^2}{\omega},$$

$$V_q(e^{i\mathbf q\cdot\mathbf r}-1)a_q+\text{h.c.}=V_q(e^{i\mathbf q\cdot\mathbf r}b_q+\text{h.c.})-V_q(b_q+b_q^\dagger)+\frac{V_q^2}{\omega}(2\cos\mathbf q\cdot\mathbf r-2).$$

The terms $\pm V_q(b_q+b_q^\dagger)$ cancel: the ion no longer drives the phonons. The cosine sums to $+\Delta/r$, and $-1/\epsilon_\infty+\Delta=-1/\epsilon_0$. Therefore

$$H=H_0+\sum_q\omega b_q^\dagger b_q+\sum_qV_q(e^{i\mathbf q\cdot\mathbf r}b_q+\text{h.c.})-\sum_q\frac{V_q^2}{\omega},\qquad H_0=\frac{p^2}{2m}-\frac1{\epsilon_0r}.$$

The last term is the ion's own polarization energy. It is the same with the electron bound or removed, so it drops out of the binding.

The shift is a number, independent of $\mathbf r$, so it commutes with $p$ and leaves the kinetic energy alone. Nothing was assumed about the ratio of binding to phonon energy. Within this model the static constant in the ion's attraction is exact. The physical reason is that the ion does not move: however fast the electron is, the lattice has had unlimited time to respond to the ion.

The same shift was tested on a particle hopping among six sites and coupled to one oscillator, with phonon energies of 0.1, 1 and 10 times the hopping energy. The lowest three levels before and after the shift differed by at most $7\times10^{-14}$ in units of the hopping energy.

## The size of the first contribution

For an isotropic mass, $H_0$ is a scaled hydrogen atom with binding $R_0=m/(2\epsilon_0^2)$ and radius $a=\epsilon_0/m$. The valleys of 3C-SiC are ellipsoidal; rough typical masses are $m_t=0.25$ and $m_l=0.68$. Use the trial function $\exp(-\sqrt{\rho^2/a_t^2+z^2/a_l^2})$, with $z$ along the valley axis. In coordinates scaled by $a_t$ and $a_l$ it is a spherical 1s function, for which each squared momentum component averages to $1/3$ and the inverse distance to 1. Two transverse components and one longitudinal component then give

$$E(a_t,a_l)=\frac1{3m_ta_t^2}+\frac1{6m_la_l^2}-\frac1{\epsilon_0}\int_0^1\frac{d\mu}{\sqrt{a_t^2(1-\mu^2)+a_l^2\mu^2}},$$

where $\mu$ is the cosine of the polar angle in the scaled coordinates. The minimum gives $R_0=0.0489$ eV, and a larger Gaussian basis gives the same to this accuracy. An isotropic mass $m=0.338$ has the same binding:

$$R_0=\frac{0.338\times27.21\text{ eV}}{2\times9.7^2}=0.0489\text{ eV},\qquad a=1.52\text{ nm}.$$

This mass is used for the phonon corrections below, so their anisotropy is neglected. With $\epsilon_\infty$ the binding would be $0.0489\times(9.7/6.5)^2=0.109$ eV.

## Second contribution: the electron's own phonon cloud

What remains is the coupling of the electron to the phonons $b_q$, and here the ratio of energies matters. Let $\psi$ be the ground state of $H_0$, with energy $E_0=-R_0$. To second order in the coupling, the electron emits and reabsorbs one virtual phonon:

$$\Delta E=-\sum_qV_q^2\left\langle\psi\left|e^{i\mathbf q\cdot\mathbf r}\frac1{H_0-E_0+\omega}e^{-i\mathbf q\cdot\mathbf r}\right|\psi\right\rangle.$$

A free electron has a cloud too, and only the difference counts as binding. For any function $f$ of $|\mathbf q|$, the coupling gives $\sum_qV_q^2f(q)=(\omega\Delta/\pi)\int_0^\infty f\,dq$. A free electron at rest is thus lowered by

$$\frac{\omega\Delta}{\pi}\int_0^\infty\frac{dq}{q^2/2m+\omega}=\Delta\sqrt{\frac{m\omega}2}=\alpha\omega,\qquad\alpha=\Delta\sqrt{\frac m{2\omega}}.$$

For 3C-SiC, $\alpha=0.314$: the coupling is weak, which is what makes second order reasonable.

**Slow electron, $R_0\ll\omega$.** The exponentials shift $\mathbf p$ to $\mathbf p-\mathbf q$, so the denominator becomes $D+X$, with

$$D=\frac{q^2}{2m}+\omega,\qquad X=(H_0-E_0)-\frac{\mathbf p\cdot\mathbf q}m.$$

Expand $1/(D+X)=1/D-X/D^2+X^2/D^3-\dots$ and average over $\psi$. The first term gives $\alpha\omega$ again. The second vanishes, because $(H_0-E_0)\psi=0$ and $\langle\mathbf p\rangle=0$. In the third, every product with $H_0-E_0$ at an end vanishes for the same reason, leaving

$$\langle X^2\rangle=\frac{\langle(\mathbf p\cdot\mathbf q)^2\rangle}{m^2}=\frac{q^2\langle p^2\rangle}{3m^2}=\frac{2q^2}{3m}\langle T\rangle,$$

where $T=p^2/2m$. With $q=\sqrt{2m\omega}\,t$ and $\int_0^\infty t^2(1+t^2)^{-3}dt=\pi/16$, the extra lowering is

$$\frac{\omega\Delta}\pi\,\frac{2\langle T\rangle}{3m}\,\frac{(2m\omega)^{3/2}}{\omega^3}\,\frac\pi{16}=\frac{\alpha}{6}\langle T\rangle.$$

For a Coulomb ground state the virial theorem gives $\langle T\rangle=R_0$, so at leading order

$$E_B=R_0\left(1+\frac\alpha6\right).$$

The same algebra for a free electron of momentum $k$ multiplies $k^2/2m$ by $1-\alpha/6$. The slow cloud therefore acts as added mass, and a heavier electron is bound more strongly. The energy ratio has not entered as a correction of 40 percent: at this order the correction is $\alpha/6$, here

$$0.0489\text{ eV}\times\frac{0.314}6=0.0026\text{ eV},\qquad E_B=0.0515\text{ eV}.$$

**At the actual ratio.** Since $R_0/\omega=0.41$, the expansion needs a check. The sum over $q$ can be done first, because $\sum_qV_q^2e^{i\mathbf q\cdot(\mathbf r-\mathbf r')}=\omega\Delta/(2|\mathbf r-\mathbf r'|)$. Write $\psi=u(r)/(\sqrt{4\pi}\,r)$ and expand both $1/|\mathbf r-\mathbf r'|$ and the Green function in Legendre polynomials. Their orthogonality leaves

$$\Delta E=-\frac{\omega\Delta}2\sum_{l=0}^\infty\iint u(r)\,g_l(r,r')\,u(r')\,\frac{r_<^l}{r_>^{l+1}}\,dr\,dr',$$

where $r_<$ and $r_>$ are the smaller and larger radius and $g_l$ solves

$$\left[-\frac1{2m}\frac{d^2}{dr^2}+\frac{l(l+1)}{2mr^2}-\frac1{\epsilon_0r}-E_0+\omega\right]g_l=\delta(r-r').$$

Evaluated numerically, this gives a gain of 5.3 percent over $R_0$, against $\alpha/6=5.2$ percent, and again $E_B=0.0515$ eV. The terms beyond $\alpha/6$ thus have a small sum at this ratio. That is a numerical finding; the expansion alone did not guarantee it. As a test of the slow limit, at $\omega=40R_0$ the computed gain agrees with the $\alpha/6$ law to within 2 percent, which includes the numerical error of a small difference.

## The opposite limit does not restore $\epsilon_\infty$

Let $\omega\to0$ at fixed dielectric constants, so that the electron is fast. Since $V_q^2\propto\omega$, intermediate states with an excited electron drop out of $\Delta E$. The ground state survives, because its denominator is $\omega$ itself. The lattice then sees the mean density $\rho=|\psi|^2$:

$$\Delta E\to-\frac\Delta2\iint\frac{\rho(\mathbf r)\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r\,d^3r'.$$

For a 1s density the potential is $1/r-e^{-2r/a}(1/r+1/a)$. Its average over $\rho$ is $1/a-3/(8a)=5/(8a)$, so the lowering is $5\Delta/(16a)$. In units of $\Delta/a$, the phonon sum at $\omega=0.004R_0$ gives 0.313, against $5/16=0.3125$.

Let the radius adjust, and write $\Delta=\eta/\epsilon_0$ with $\eta=\epsilon_0/\epsilon_\infty-1=0.492$:

$$E(a)=\frac1{2ma^2}-\frac{1+5\eta/16}{\epsilon_0a},\qquad E_{\min}=-R_0\left(1+\frac{5\eta}{16}\right)^2.$$

This lies $0.0489\times1.154^2=0.065$ eV below the bare band edge; a self-consistent solution for the density agrees. The free electron's energy with its cloud is at or below that edge, so the binding in this limit, counted with the lattice relaxed after the electron has left, is no larger than about 0.065 eV. A sudden (optical) ionization leaves the slow cloud frozen and costs more, about 0.083 eV; in that frozen potential only the far field, $1/\epsilon_0+\Delta=1/\epsilon_\infty$, has the high-frequency strength. The $\epsilon_\infty$ formula, with 0.109 eV, overshoots even here. Its attraction is stronger than the static one by $\Delta/a$, whereas the electron's mean cloud supplies 5/16 of that.

The intermediate range shows the same restraint. With masses and dielectric constants held fixed, an LO energy of 1.2, 0.12 or 0.012 eV gives a binding of 0.0497, 0.0515 or 0.0560 eV. At the smallest phonon energy $\alpha$ is 0.99, and second order is less secure there.

## What the comparison of 50 and 120 meV does say

The cloud of a slow electron has the length $r_p=1/\sqrt{2m\omega}=0.97$ nm, while $a=1/\sqrt{2mR_0}=1.52$ nm. Hence $R_0/\omega=(r_p/a)^2$: the energy ratio compares the size of the cloud with that of the orbit. A ratio of 0.41 means that the cloud's decay length is 0.64 of the orbit's radius. The two sizes are comparable, so this comparison alone does not justify the added-mass picture; it is the numerical sum above that supports its value for the second contribution.

The comparison also shows that the alternative is inconsistent. To justify $\epsilon_\infty$ by a lattice too slow to respond, the binding would have to be well above the phonon energy. Yet the $\epsilon_\infty$ formula itself returns 0.109 eV, which is 0.91 of the phonon energy.

## Contributions outside the model

Near the ion, electronic screening is incomplete and the continuum fails. For a rough size, let the inverse dielectric function fall linearly from 1 at the ion to $1/\epsilon_\infty$ at one bond length $d=0.189$ nm. To first order the extra attraction is

$$\left(1-\frac1{\epsilon_\infty}\right)\int_0^d\frac{4r}{a^3}e^{-2r/a}\left(1-\frac rd\right)dr\approx0.007\text{ eV}$$

for one valley. If the three valleys combine in phase and are coupled with full strength, the first-order value is 0.022 eV. These figures show that the central-cell term can exceed the whole phonon correction, but they do not bound it. The added attraction has the scale $(1-1/\epsilon_\infty)/d\approx6$ eV, which is not small beside the kinetic scale $1/(2md^2)\approx3$ eV, so it distorts the wave function near the ion. Solving the radial equation with this potential for one valley gives an extra binding of about 0.04 eV, some five times the first-order value. This figure depends steeply on the assumed range: changing $d$ by 10 percent down or up moves it to 0.023 or 0.066 eV. Effective-mass theory is itself unreliable at this distance, so the term, which depends on the impurity species, must come from experiment or an atomistic calculation.

At 300 K the LO phonon occupation is 0.01, so starting from an unexcited lattice is sound. Free carriers matter more. If $10^{17}$ cm$^{-3}$ are present, the Debye length is 11.8 nm and first-order screening of the ion removes about 0.01 eV of binding. That density is 0.006 of the effective density of band states, so the carriers are not degenerate. At the same donor density, the sphere that holds one donor on average has a radius of 13 nm, and randomly placed donors have a mean nearest-neighbour distance of about 12 nm. Both are far larger than the orbit.

Real shallow donors in 3C-SiC, such as nitrogen, are bound by roughly 50 meV, close to the 0.049 to 0.052 eV found here. The closeness should not be read as a confirmation at the level of a few meV. The parameters are rough typical values, and the size of the neglected central-cell term is not established by the first-order estimate above. The masses were also treated as bare band masses: a measured mass may already contain the phonon cloud, and then the $\alpha/6$ term must not be added again. The reason to start from $\epsilon_0$ is therefore not the agreement with experiment. It is that the lattice screens a fixed ion statically, and that the electron's own cloud adds only about 5 percent within the model. A donor with a strong central cell can still be bound much more deeply than this starting value. The input values are listed in the numerical output.

## Calculated quantities

```
input static dielectric constant: 9.7
input high-frequency dielectric constant: 6.5
input transverse, longitudinal mass: 0.25, 0.68 m_e
input LO phonon energy: 0.120 eV
input cubic cell: 0.436 nm
TO energy from the oscillator: 0.0982 eV
eta = eps0/epsinf - 1: 0.4923
Delta = 1/epsinf - 1/eps0: 0.05075
lattice eps at 1s-2p energy 0.0367 eV: 10.22
lattice eps at binding energy: 10.76
largest spectrum change on shifting oscillator: 6.7e-14
free-polaron mass coefficient: 0.1670 (1/6 expected)
slow-limit gain / (alpha/6 law), w = 20: 0.984
fast-limit density term, w = 0.002: 0.3131 (5/16 expected)
equivalent isotropic mass: 0.3383 m_e
binding R0 with eps0, trial function: 0.0489 eV
binding with eps0, Gaussian basis: 0.0489 eV
binding with epsinf: 0.1089 eV
ratio R0 / LO energy: 0.408
ratio epsinf binding / LO energy: 0.908
LO energy in donor units w: 1.227
donor radius: 1.517 nm
polaron radius: 0.969 nm
Froehlich alpha: 0.3143
binding R0(1+alpha/6): 0.0515 eV
binding, full second order: 0.0515 eV
second-order gain over R0: 5.29 percent
LO energy 0.012 eV: alpha 0.994, binding 0.0560 eV
LO energy 0.120 eV: alpha 0.314, binding 0.0515 eV
LO energy 1.200 eV: alpha 0.099, binding 0.0497 eV
fast limit from bare edge, trial: 0.0651 eV
fast limit from bare edge, self-consistent: 0.0652 eV
temperature: 300 K, thermal energy 0.0259 eV
LO phonon occupation: 0.0097
carrier and donor density: 1.0e+17 cm^-3
Debye length: 11.77 nm
first-order loss by carrier screening: 0.0115 eV
density / band effective density: 0.0064
donor sphere radius (half spacing): 13.37 nm
bond length: 0.189 nm
central-cell estimate, one valley: 0.0073 eV
central-cell estimate, three valleys in phase: 0.0220 eV
```
